# Weakening of an Air Pore's Normal Dipole by a Planar Electrode: a program that tests the result

```python
# Result under test: a spherical air pore (radius a) in a host of permittivity
# eps_h, centred a distance d from a planar conductor, in a normal field E0, has
#     p/p0 = 1 / (1 - (beta/4) (a/d)^3),
#     beta = (eps_p - eps_h)/(eps_p + 2 eps_h),
# in the dipole approximation; p0 is the dipole of the isolated pore.
# For eps_p < eps_h the leading relative correction is -(|beta|/4)(a/d)^3.
# The reference solves the full boundary problem by matching on the surface.
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded


def contrast(order, eps_p, eps_h):
    """Multipole response factor beta_l of a sphere."""
    return order * (eps_p - eps_h) / (order * eps_p + (order + 1) * eps_h)


def dipole_ratio(eps_p, eps_h, height):
    """Dipole approximation for p/p0; height = d/a."""
    beta = (eps_p - eps_h) / (eps_p + 2 * eps_h)
    return 1 / (1 - beta / (4 * height**3))


def full_solution(eps_p, eps_h, height, lmax=36):
    """Full electrostatics with a = E0 = 1.
    Returns the outer dipole coefficient and the field at the pore centre.
    Outer functions are made antisymmetric under reflection in the electrode;
    radial derivatives are taken by a complex step."""
    mu, weight = leggauss(3 * lmax)
    step = 1e-30
    r = 1 + 1j * step
    orders = np.arange(lmax + 1)
    legendre = legvander(mu, lmax)
    z_mirror = -(2 * height + r * mu)
    r_mirror = np.sqrt(r**2 * (1 - mu**2) + z_mirror**2)
    direct = legendre / r**(orders + 1)
    mirrored = (legvander(z_mirror / r_mirror, lmax)
                / r_mirror[:, None]**(orders + 1))
    outer = (direct - mirrored)[:, 1:]
    potential_rows = np.hstack([outer.real, -legendre])
    flux_rows = np.hstack([eps_h * outer.imag / step,
                           -eps_p * orders * legendre])
    matrix = np.vstack([potential_rows, flux_rows])
    rhs = np.concatenate([height + mu, eps_h * mu])
    root_w = np.sqrt(np.concatenate([weight, weight]))
    coeff = np.linalg.lstsq(matrix * root_w[:, None], rhs * root_w,
                            rcond=None)[0]
    return coeff[0], -coeff[lmax + 1]


def reflection(q, eps_h, screening):
    """Reflection factor of a sharp-edged Thomas-Fermi metal with
    background permittivity 1."""
    k = np.sqrt(q**2 + 1 / screening**2)
    return (k - eps_h * q) / (k + eps_h * q)


def screened_image_factor(d, eps_h, screening):
    """Image field per p/(4 pi eps0 eps_h); ideal metal gives 2/(2d)^3."""
    return quad(lambda q: q**2 * reflection(q, eps_h, screening)
                * np.exp(-2 * q * d), 0, 40 / d, epsabs=1e-13,
                epsrel=1e-10, limit=300)[0]


# Rough typical inputs: porous organosilicate beside a TaN barrier.
# eps_h is the permittivity of the solid between the pores; that of the porous
# film as a whole is lower.
eps_p, eps_h = 1.0, 2.7
a, d, gap = 1.0, 1.5, 20.0            # nm
field = 0.1                           # V/nm, equal to 1 MV/cm
screening = 0.1                       # nm
resistivity = 2e-6                    # ohm m
frequency = 1e10                      # Hz
porosity = 0.20
breakdown = 0.5                       # V/nm
barrier = 3.0                         # eV
beta = contrast(1, eps_p, eps_h)
beta2 = contrast(2, eps_p, eps_h)

# Isolated limit, dipole law, and direction of the effect
far_dipole, far_field = full_solution(eps_p, eps_h, 200.0)
assert abs(far_dipole / beta - 1) < 1e-7
assert abs(far_field - 3 * eps_h / (eps_p + 2 * eps_h)) < 1e-6
for host in (1.5, 2.7, 4.0, 12.0):
    isolated = contrast(1, 1.0, host)
    for height in (1.5, 2.0, 4.0):
        ratio = full_solution(1.0, host, height)[0] / isolated
        assert ratio < 1
        assert abs(ratio - dipole_ratio(1.0, host, height)) < 2e-3
dense_ratio = (full_solution(10.0, eps_h, 1.5)[0]
               / contrast(1, 10.0, eps_h))
assert dense_ratio > 1

# Cubic exponent from the full solution
loss_near = 1 - full_solution(eps_p, eps_h, 6.0)[0] / beta
loss_far = 1 - full_solution(eps_p, eps_h, 12.0)[0] / beta
exponent = np.log(loss_near / loss_far) / np.log(2)
assert abs(exponent - 3) < 0.005
assert abs(loss_far * 12**3 / (abs(beta) / 4) - 1) < 1e-3

# First error of the dipole approximation, from the quadrupole
height = 6.0
remainder = (1 - beta / (4 * height**3)
             - beta / full_solution(eps_p, eps_h, height)[0])
quadrupole_term = 9 * beta * beta2 / (2 * height)**8
assert abs(remainder / quadrupole_term - 1) < 0.02

# Image field from the charge induced on the electrode, unit dipole
charge_field = quad(lambda x: x * (2 * d**2 - x**2) * d
                    / (x**2 + d**2)**4, 0, np.inf)[0]
image_factor = 2 / (2 * d)**3
assert abs(charge_field / image_factor - 1) < 1e-7

# Dipole and mean pore field are linked also near the electrode
full_dipole, full_field = full_solution(eps_p, eps_h, d / a)
linked_dipole = (eps_p - eps_h) / (3 * eps_h) * full_field
assert abs(full_dipole / linked_dipole - 1) < 1e-8

# Reflection factor against a finite-difference solution of one Fourier mode
grid_step, q_test, source = 0.001, 1.0, 0.5
node = np.arange(-2000, 12001)
right_eps = np.where(node < 0, 1.0, eps_h)
left_eps = np.where(node <= 0, 1.0, eps_h)
metal_mass = q_test**2 + 1 / screening**2
host_mass = eps_h * q_test**2
mass = np.where(node < 0, metal_mass, host_mass)
mass[node == 0] = (metal_mass + host_mass) / 2
bands = np.zeros((3, node.size))
bands[0, 1:] = -right_eps[:-1] / grid_step**2
bands[1] = (right_eps + left_eps) / grid_step**2 + mass
bands[2, :-1] = -left_eps[1:] / grid_step**2
source_index = int(np.argmin(abs(node * grid_step - source)))
load = np.zeros(node.size)
load[source_index] = 1 / grid_step
mode = solve_banded((1, 1), bands, load)
numeric_reflection = ((1 - 2 * eps_h * q_test * mode[source_index])
                      * np.exp(2 * q_test * source))
assert abs(numeric_reflection
           - reflection(q_test, eps_h, screening)) < 1e-4

# Screening in a sharp-edged Thomas-Fermi metal: far away it acts as an inward
# shift of the image plane. At a real surface electrons spill out past the edge,
# which can give the correction to the ideal metal the opposite sign.
shift = eps_h * screening
far_factor = screened_image_factor(20.0, eps_h, screening)
assert abs(far_factor * (2 * (20.0 + shift))**3 / 2 - 1) < 1e-3
screened_factor = screened_image_factor(d, eps_h, screening)
screened_ratio = 1 / (1 - beta * a**3 * screened_factor)
shifted_ratio = dipole_ratio(eps_p, eps_h, (d + shift) / a)

# Two electrodes: image series against the Green function of the gap
n = np.arange(1, 20001)
m = np.arange(0, 20001)
two_plate_factor = (np.sum(4 / (2 * n * gap)**3)
                    + np.sum(2 / (2 * d + 2 * m * gap)**3)
                    + np.sum(2 / (2 * (gap - d) + 2 * m * gap)**3))


def gap_integrand(q):
    return q**2 * (2 * np.cosh(q * d) * np.cosh(q * (gap - d))
                   / np.sinh(q * gap) - 1)


green_factor = quad(gap_integrand, 1e-9, 1.0, epsabs=1e-12, limit=300)[0]
green_factor += quad(gap_integrand, 1.0, 15.0, epsabs=1e-12, limit=300)[0]
assert abs(green_factor / two_plate_factor - 1) < 1e-6
two_plate_ratio = 1 / (1 - beta * a**3 * two_plate_factor)

# One neighbouring pore at the mean spacing, leading order, no image
spacing = a * (4 * np.pi / (3 * porosity))**(1 / 3)


def dipole_potential(x, z):
    return z / (x**2 + z**2)**1.5


delta = 1e-4
beside_field = -(dipole_potential(spacing, delta)
                 - dipole_potential(spacing, -delta)) / (2 * delta)
above_field = -(dipole_potential(0, spacing + delta)
                - dipole_potential(0, spacing - delta)) / (2 * delta)
assert abs(beside_field * spacing**3 + 1) < 1e-6
assert abs(above_field * spacing**3 - 2) < 1e-6
beside_change = -beta * (a / spacing)**3
above_change = 2 * beta * (a / spacing)**3

# Resistive electrode and tunnelling through the whole gap
metal_eps = 1 + 1j / (2 * np.pi * frequency * resistivity * const.epsilon_0)
image_defect = abs(2 * eps_h / (metal_eps + eps_h))
assert barrier > field * gap


def decay_rate(z):
    energy = (barrier - field * z) * const.e
    return 2 * np.sqrt(2 * const.m_e * energy) / const.hbar * 1e-9


log_tunnel = -quad(decay_rate, 0, gap)[0] / np.log(10)

# Worked example
ratio = dipole_ratio(eps_p, eps_h, d / a)
full_ratio = full_dipole / beta
assert abs(full_ratio - ratio) < 3e-4
leading = beta / 4 * (a / d)**3
p0_si = (4 * np.pi * const.epsilon_0 * eps_h * (a * 1e-9)**3
         * beta * field * 1e9)
p0 = p0_si / const.e * 1e9
image_field = beta * a**3 * field * ratio * image_factor

print(f"host permittivity: {eps_h:.2f}; pore permittivity: {eps_p:.2f}")
print(f"pore radius: {a:.2f} nm; centre to electrode: {d:.2f} nm")
print(f"applied host field: {field * 10:.2f} MV/cm")
print(f"beta_1: {beta:.5f}; beta_2: {beta2:.5f}")
print(f"isolated dipole p0: {p0:.5f} e nm = {p0_si:.4e} C m")
print(f"dipole near electrode: {p0 * ratio:.5f} e nm"
      f" = {p0_si * ratio:.4e} C m")
print(f"image field at pore: {image_field * 10:.5f} MV/cm")
print(f"leading relative correction: {100 * leading:.3f} %")
print(f"dipole-approximation correction: {100 * (ratio - 1):.3f} %")
print(f"full-solution correction: {100 * (full_ratio - 1):.3f} %")
print(f"isolated pore field: {30 * eps_h / (eps_p + 2 * eps_h) * field:.4f}"
      " MV/cm")
print(f"mean pore field near electrode: {full_field * field * 10:.4f} MV/cm")
print(f"distance exponent from full solution: {exponent:.4f}")
print(f"eighth-order remainder / quadrupole term at d/a=6:"
      f" {remainder / quadrupole_term:.4f}")
print(f"p/p0 for inclusion of permittivity 10 at d/a=1.5: {dense_ratio:.5f}")
print("d/a, then p/p0: leading, dipole approximation, full solution")
for height in (1.1, 1.5, 2.0, 3.0, 5.0):
    complete = full_solution(eps_p, eps_h, height)[0] / beta
    print(f"  {height:.1f}  {1 + beta / (4 * height**3):.6f}"
          f"  {dipole_ratio(eps_p, eps_h, height):.6f}  {complete:.6f}")
print("Sizes of neglected effects, rough inputs")
print(f"screening length: {screening:.2f} nm; image shift: {shift:.2f} nm")
print(f"correction with Thomas-Fermi screening: {100 * (screened_ratio - 1):.3f} %")
print(f"correction from shifted plane: {100 * (shifted_ratio - 1):.3f} %")
print(f"electrode resistivity: {resistivity * 1e8:.0f} micro-ohm cm;"
      f" frequency: {frequency / 1e9:.0f} GHz")
print(f"relative image defect from resistivity: {image_defect:.2e}")
print(f"gap: {gap:.0f} nm; correction with two electrodes:"
      f" {100 * (two_plate_ratio - 1):.3f} %")
print(f"porosity: {porosity:.2f}; mean pore spacing: {spacing:.3f} nm")
print(f"change by one pore beside: {100 * beside_change:+.2f} %")
print(f"change by one pore above: {100 * above_change:+.2f} %")
print(f"assumed breakdown field: {breakdown * 10:.1f} MV/cm")
print(f"mean pore field / applied breakdown field: {full_field * field / breakdown:.3f}")
print(f"mean pore field times diameter: {full_field * field * 2 * a:.3f} V")
print(f"tunnel barrier: {barrier:.1f} eV; log10 transmission of gap:"
      f" {log_tunnel:.0f}")
print("OK")
```

It prints:

```
host permittivity: 2.70; pore permittivity: 1.00
pore radius: 1.00 nm; centre to electrode: 1.50 nm
applied host field: 1.00 MV/cm
beta_1: -0.26562; beta_2: -0.33663
isolated dipole p0: -0.04981 e nm = -7.9798e-30 C m
dipole near electrode: -0.04884 e nm = -7.8258e-30 C m
image field at pore: -0.01930 MV/cm
leading relative correction: -1.968 %
dipole-approximation correction: -1.930 %
full-solution correction: -1.915 %
isolated pore field: 1.2656 MV/cm
mean pore field near electrode: 1.2414 MV/cm
distance exponent from full solution: 2.9996
eighth-order remainder / quadrupole term at d/a=6: 1.0137
p/p0 for inclusion of permittivity 10 at d/a=1.5: 1.03685
d/a, then p/p0: leading, dipole approximation, full solution
  1.1  0.950108  0.952479  0.954436
  1.5  0.980324  0.980704  0.980851
  2.0  0.991699  0.991768  0.991781
  3.0  0.997541  0.997547  0.997547
  5.0  0.999469  0.999469  0.999469
Sizes of neglected effects, rough inputs
screening length: 0.10 nm; image shift: 0.27 nm
correction with Thomas-Fermi screening: -1.165 %
correction from shifted plane: -1.183 %
electrode resistivity: 200 micro-ohm cm; frequency: 10 GHz
relative image defect from resistivity: 6.01e-06
gap: 20 nm; correction with two electrodes: -1.934 %
porosity: 0.20; mean pore spacing: 2.756 nm
change by one pore beside: +1.27 %
change by one pore above: -2.54 %
assumed breakdown field: 5.0 MV/cm
mean pore field / applied breakdown field: 0.248
mean pore field times diameter: 0.248 V
tunnel barrier: 3.0 eV; log10 transmission of gap: -124
OK
```
